# Why second variation fails for 6p1/2 and a p1/2 orbital cures it

**Scales that fix the answer**

Atomic units are used in the algebra, with \(c=1/\alpha\). Near a nucleus of charge \(Z\) a p electron meets two lengths: \(1/Z\), where \(Z/r\) equals the kinetic energy \(1/r^2\), and \(r_c=Z/(2c^2)\), where \(Z/r\) equals \(2c^2\). The spin-orbit potential scales as \(V'/(c^2r)\sim r_c/r^3\), so for \(r>r_c\) its ratio to the centrifugal term is of order \(r_c/r\); inside \(r_c\) the ratio is of order one, as shown below. It reshapes a p function at radii from the nucleus out to a few times \(1/Z\), where \(|V|\) is of order \(Z^2\) or larger. A 6p energy is negligible there, so scalar-relativistic p functions of valence energy are proportional to one another in the region that has to be reshaped. The coupling of 6p to a higher scalar state is set in this region, so apart from normalization it does not depend on that state's energy until the energy approaches \(Z^2\). In second order each factor of \(e\) in the cutoff then contributes equally and the shift grows with the logarithm of the cutoff; higher orders change the rate, as found below.

Second variation diagonalizes the spin-orbit term in scalar-relativistic eigenstates below a cutoff. The statement that these cannot represent p1/2 holds for functions of valence energy; the full set of scalar p states is complete and does converge, at cutoffs found below to be tens of MeV. These are eigenvalues of the scalar operator with its relativistic mass factor frozen at the 6p energy; above \(c^2\approx0.5\) MeV they label basis functions and are not energies of the energy-dependent scalar equation.

**The scalar operator and the spin-orbit term**

Let \(V(r)\) be spherical, \(E\) the energy without rest mass, and \(P\), \(Q\) equal \(r\) times the large and small radial components. With \(K=1/[2+(E-V)/c^2]\) and \(\phi=cQ\), the radial Dirac equations are
\[ P'+\frac{\kappa}{r}P=\frac{\phi}{K},\qquad \phi'-\frac{\kappa}{r}\phi=(V-E)P, \]
with \(\kappa=+1\) for p1/2 and \(\kappa=-2\) for p3/2. Multiply the second by \(P\) and integrate \(P\phi'\) by parts; the surface term vanishes for regular bound solutions. This gives \(-\int\phi\,(P'+\kappa P/r)\,dr=\int (V-E)P^2dr\), and the first equation removes \(\phi\):
\[ \int\Big[K\Big(P'+\frac{\kappa P}{r}\Big)^2+VP^2\Big]dr=E\int P^2dr. \]
The left side defines \(H_\kappa\). Subtracting the square for \(\kappa=-1\) and using \(\kappa^2-1=\kappa(\kappa+1)-(\kappa+1)\) with \(\kappa(\kappa+1)=l(l+1)\),
\[ \Big(P'+\frac{\kappa P}{r}\Big)^2-\Big(P'-\frac{P}{r}\Big)^2=\frac{l(l+1)P^2}{r^2}+(\kappa+1)\Big(\frac{P^2}{r}\Big)', \]
because \(2PP'/r-P^2/r^2=(P^2/r)'\). Multiplying by \(K\) and integrating the last term by parts gives \(-(\kappa+1)\int (K'/r)P^2dr\). Hence
\[ H_\kappa=H_{SR}+xW,\qquad x=-(\kappa+1),\qquad W=\frac{K'}{r}=\frac{K^2V'}{c^2r}, \]
where \(H_{SR}\) is the Koelling–Harmon form \(\int\{K(P'-P/r)^2+[Kl(l+1)/r^2+V]P^2\}dr\). The factor \(x\) is the eigenvalue \(j(j+1)-l(l+1)-\tfrac34\) of \(\boldsymbol\sigma\cdot\mathbf L\): \(-2\) for p1/2 and \(+1\) for p3/2. Where \(V'>0\) the term attracts p1/2. From here on \(K\) is frozen at the scalar 6p energy \(E_0\), which makes \(H_\kappa\) a fixed Hermitian operator on \(P\).

Integrating the cross term \(-K(P^2)'/r\) of \(H_{SR}\) by parts gives \((K'/r-K/r^2)P^2\), so that \(\int K(P'-P/r)^2dr=\int[KP'^2+K'P^2/r]\,dr\). The differential equation is therefore
\[ -(KP')'+\Big[(1+x)\frac{K'}{r}+\frac{Kl(l+1)}{r^2}+V\Big]P=\varepsilon P. \]

**Shape near the nucleus**

For a point nucleus and \(|E_0|\ll c^2\), \(K=r/[2(r+r_c)]\). For \(r\ll r_c\), \(K\to c^2r/Z\) and \(K'\to c^2/Z\). With \(P=r^\gamma\), \((KP')'=(c^2/Z)\gamma^2r^{\gamma-1}\), and every term but \(\varepsilon P\) is of order \(r^{\gamma-1}\). For \(l=1\), \((c^2/Z)(-\gamma^2+1+x+2)-Z=0\), or
\[ \gamma^2=3+x-(Z\alpha)^2. \]
The spin-orbit term is here of the same order in \(r\) as the kinetic and Coulomb terms and changes the exponent. For \(Z=88\), \(Z\alpha=0.6422\) and \((Z\alpha)^2=0.4124\), so \(\gamma=\sqrt{0.5876}=0.767\) for p1/2, \(\sqrt{2.5876}=1.609\) for the scalar function and \(\sqrt{3.5876}=1.894\) for p3/2. The large component \(P/r\sim r^{\gamma-1}\) diverges weakly for p1/2 and vanishes for the other two. The first Dirac equation gives \(\phi=(c^2/Z)(\gamma+\kappa)P\), so \(Q/P=(\gamma+\kappa)/(Z\alpha)=1.7666/0.6422=2.75\): the small component of p1/2 diverges with the same power and is the larger one.

Inside a finite nucleus \(K\) tends to a constant. For \(\kappa=+1\), \(Q=qr\) makes \(Q'-Q/r\) vanish, and \(P'+P/r=cqr/K\) gives \(P=cqr^2/(3K)\). At the origin \(Q/r\) is then non-zero and \(P/r\) vanishes. The power law above needs radii well outside the nucleus and well inside \(r_c\). For radium these two lengths differ by a factor of only 18, so with a finite nucleus the exponent is a guide to the shape and not the actual slope.

For \(r_c\ll r\ll1/Z\), \(K\approx\tfrac12\), \(K'\approx r_c/(2r^2)\), \(W\approx r_c/(2r^3)\), and the scalar function is \(u=Ar^2\). The first-order change obeys \(-\tfrac12\delta''+\delta/r^2=-xWu=-xAr_c/(2r)\). Trying \(\delta=br\) gives \(b/r\) on the left, so \(\delta=-xAr_cr/2\). For p1/2 this is \(+Ar_cr\), linear in \(r\) like an s function; for p3/2 it is half as large and opposite. The slope \(d\ln P/d\ln r\) then differs from the scalar slope by \(xr_c/(2r)\). For \(Z=1\) at 0.00529 Å this is \(-2.663\times10^{-3}\) for p1/2, and outward integration of the radial equations gives \(-2.664\times10^{-3}\). For \(Z=88\), \(r_c=0.00124\) Å and the Bohr radius over \(Z\) is 0.00601 Å; their ratio is 0.21, the window is closed, and the first-order form is qualitative.

**Why the cutoff does not converge**

With \(K\) frozen, \(\varepsilon\) enters through \(V-\varepsilon\) alone. Where \(|V|\gg|\varepsilon_n|\), the regular scalar solutions are \(u_n=a_nf(r)\) with one \(f\). The integrand \(Wu^2\) rises with \(r\) up to about \(1/Z\), linearly where \(r_c\ll r\ll1/Z\); beyond it the WKB envelope \(u^2\sim1/p\sim r^{1/2}\) makes it fall as \(r^{-5/2}\) in a Coulomb field. It is thus confined to the region of common shape, \(W_{mn}\approx a_ma_n\int fWf\,dr\), and \(W_{6n}^2\approx W_{66}W_{nn}\), where 6 labels the 6p state.

Leading-order WKB gives \(a_n\). In the allowed region \(u=C(Kp)^{-1/2}\sin\theta\), because \(-(Ku')'\) conserves the flux \(Kp\) times amplitude squared; here \(p^2=(\varepsilon-V)/K-(l+\tfrac12)^2/r^2\), with the Langer replacement and the \(K'/r\) term dropped. Averaging \(\sin^2\theta\) to \(\tfrac12\), normalization reads \(1=C^2\int dr/(2Kp)\). The quantum number is \(n(\varepsilon)=\pi^{-1}\int p\,dr\) plus a constant, and \(2p\,dp=d\varepsilon/K\) gives \(dn/d\varepsilon=\pi^{-1}\int dr/(2Kp)\). Therefore \(C^2=\pi^{-1}d\varepsilon/dn\). Since \(p\) does not depend on \(\varepsilon\) in the inner region, \(a_n^2\propto(d\varepsilon/dn)_n\) and \(W_{nn}=W_{66}(dn/d\varepsilon)_6(d\varepsilon/dn)_n\). In the second-order sum over higher states, \(\sum_n\to\int dn\) cancels the last factor:
\[ \sum_{\varepsilon_6<\varepsilon_n<E_c}\frac{x^2W_{6n}^2}{\varepsilon_6-\varepsilon_n}\approx-s\ln\frac{E_c-\varepsilon_6}{\varepsilon_{low}-\varepsilon_6},\qquad s=x^2W_{66}^2\Big(\frac{dn}{d\varepsilon}\Big)_6, \]
where \(\varepsilon_{low}\) marks the start of the higher states. This holds in second order and for \(E_c\ll Z^2\). The core states 2p to 5p have \(\varepsilon_6-\varepsilon_n>0\) and push the level up.

Whether they are in the basis decides whether a bound exists. The singular region does not make \(H_{+1}\) unbounded below: \(\int r(P'+P/r)^2dr=\int[rP'^2+(P^2)'+P^2/r]\,dr\ge\int P^2/r\,dr\), and \(c^2/Z>Z\) for \(Z\alpha<1\). The 6p1/2 level is the fifth eigenvalue \(\lambda_5\), the minimum over five-dimensional spaces of the largest Rayleigh quotient. With the four scalar core states included, restricting that minimum to the basis can raise it but not lower it, so the fifth root lies above \(\lambda_5\) and falls as the basis grows. Without them the 6p root is the lowest one. In the complete limit the basis is everything orthogonal to four functions, the span of the five lowest eigenfunctions contains a vector satisfying those four conditions, and its quotient is at most \(\lambda_5\). The valence-only root tends to a limit at or below the true level; if it starts above the level and the limit lies strictly below, as for radium below, it crosses.

**How large: radium**

In the free Ra atom, [Rn]7s², the 6p shell is semicore. The potential is self-consistent scalar-ZORA LDA (Slater exchange, VWN correlation) with a point nucleus, then frozen. The operators were diagonalized in 272 finite-element functions in \(\ln r\) in a box of 16 Å, so the continuum consists of pseudo-states. Errors are relative to the eigenvalues of \(H_\kappa\) in that full basis, \(-21.06\) eV for p1/2 and \(-15.32\) eV for p3/2, which differ by less than 0.001 eV from the Dirac levels found by iterating the energy in \(K\). This reference omits relaxation of the density under spin-orbit coupling, Breit and QED terms, exchange-correlation beyond LDA and band dispersion.

The scalar level is \(E_0=-16.69\) eV and \(W_{66}=1.535\) eV. First order gives a splitting \(3W_{66}=4.61\) eV against the Dirac 5.74 eV, 20 % low. It puts p1/2 at \(-16.691-2(1.535)=-19.76\) eV, 1.30 eV too high, and p3/2 0.17 eV too high. In \(\varepsilon(x)=E_0+xW_{66}+x^2e_2+\dots\) the second-order term alone makes the ratio of these errors 4; the ratio found is 7.7. For p1/2 the second-order sum over the scalar states is \(+1.40\) eV from the core and \(-2.19\) eV from above, net \(-0.79\) eV, leaving \(-0.51\) eV to higher orders. For p3/2 it is \(-0.79/4=-0.20\) eV and higher orders add \(+0.03\) eV. A uniform model nucleus of radius \(7\times10^{-5}\) Å in the same screening potential raises 6p1/2 by 0.004 eV and leaves a first-order error of 1.298 eV instead of 1.303 eV, so the divergence at \(r=0\) is not the cause; the shape outside the nucleus is.

For the 23 scalar states above 6p and below 100 eV whose \(W_{nn}\) exceeds \(10^{-3}W_{66}\), the smallest \(W_{6n}^2/(W_{66}W_{nn})\) is 0.9996. Quadrature of the action gives \(d\varepsilon/dn=44.0\) eV, so \(s=4(1.535)^2/44.0=0.214\) eV, or 0.49 eV per decade. The sum \(\lambda\sum_n4W_{6n}^2/(\varepsilon_n+\lambda)^2\) over states above 6p, which equals \(s\) for a constant density starting at zero because \(\int_0^\infty\lambda\,d\varepsilon/(\varepsilon+\lambda)^2=1\), is 0.216 eV at \(\lambda=300\) eV and 0.207 eV at 3000 eV.

Full diagonalization in scalar states below \(E_c\) (measured from the vacuum level) gives these errors in eV. The spacing of the pseudo-states limits their accuracy, to about 0.02 eV for cutoffs up to \(3\times10^5\) eV and about 0.04 eV at \(3\times10^6\) eV.

| \(E_c\) (eV) | p1/2, no core | p1/2, core | p3/2, no core |
|-|-|-|-|
| \(3\times10^1\) | +1.06 | +2.15 | +0.10 |
| \(3\times10^2\) | +0.51 | +1.91 | +0.01 |
| \(3\times10^3\) | −0.37 | +1.58 | −0.08 |
| \(3\times10^4\) | −1.81 | +1.12 | −0.15 |
| \(3\times10^5\) | −3.91 | +0.60 | −0.21 |
| \(3\times10^6\) | −6.05 | +0.18 | −0.23 |
| \(3\times10^7\) | −6.96 | +0.02 | −0.23 |
| \(3\times10^8\) | −7.10 | +0.001 | −0.23 |

The valence-only p1/2 error passes through zero between 300 and 3000 eV, an accident of cancellation against the missing core terms, and ends 7.1 eV low. With \(E_c-\varepsilon_6\) in the logarithm, the second-order formula with constant \(s\) gives 0.41, 0.48 and 0.49 eV for the first three decades. The valence-only p1/2 steps, 0.55, 0.88 and 1.44 eV (0.53, 0.91 and 1.44 eV with a denser continuum), exceed these and grow; with the core states the steps are 0.24, 0.34 and 0.45 eV, below them. The p3/2 steps, 0.09, 0.09 and 0.08 eV, stay below their second-order values 0.10, 0.12 and 0.12 eV. The logarithm thus gives the scale of the drift; the higher orders that set its rate are not derived here.

**The radial basis and the p1/2 local orbital**

In LAPW the states are built inside a sphere of radius \(R\) from \(u(E_0)\), \(\dot u=\partial u/\partial\varepsilon\) and scalar local orbitals, so keeping every first-variational state cannot go beyond their span. These functions are orthogonal to a scalar core state \(u_c\) confined to the sphere, since \((\varepsilon-\varepsilon_c)\int_0^Ru\,u_c\,dr\) is a surface term that vanishes with \(u_c\). The sphere basis is thus of the no-core kind. The model takes \(R=1.5\) Å, the complete element basis outside, continuity of the value alone at \(R\), and \(W\) acting everywhere; for the same radial functions this space contains the one matched in value and slope.

The cure adds the regular solution of \(H_{+1}\) at an energy \(\varepsilon+\Delta\) near the level \(\varepsilon\), carried with the \(l=1\) harmonics. Here it is taken at the first-order estimate \(-19.76\) eV, so \(\Delta=1.30\) eV. The last two columns give the large-component charge inside \(r_c\) relative to the reference, \(2.4\times10^{-7}\) e.

| extra scalar \(u\) at (eV) | error (eV) | with p1/2 | charge | with p1/2 |
|-|-|-|-|-|
| none | +1.09 | −0.0003 | 0.10 | 0.986 |
| 0 | +0.86 | −0.0003 | 0.12 | 0.984 |
| 0, 100 | +0.64 | −0.0003 | 0.13 | 0.982 |
| 0, 100, 1000 | +0.51 | −0.0003 | 0.14 | 0.977 |

Scalar functions move the level by 0.59 eV along this ladder and leave 86 to 90 % of the inner charge missing. With the p1/2 function the level moves by less than 0.0001 eV along this ladder at this radius; at \(R=1.1\) Å it moves by 0.0005 eV and the last charge ratio is 0.963.

The residual errors follow from stationarity. At \(\Delta=0\) the eigenfunction \(\psi\) lies in the basis. At small \(\Delta\) the Ritz vector is \(\psi+\eta\) with \(\eta=O(\Delta)\), provided no other root is close. Because \((H-\varepsilon)\psi=0\), the cross terms drop and the energy error is \(\langle\eta|H-\varepsilon|\eta\rangle\) over the norm, which is \(O(\Delta^2)\) and of either sign, since \(\eta\) may have core character. The inner charge errs at \(O(\Delta)\). Reducing the offset from \(\Delta/4\) to \(\Delta/8\) divides the charge error by 1.98 to 2.03 and the energy error by 3.97 to 4.11 over the four rows. Moving the function once to its own Ritz energy brings the charge error below \(10^{-5}\).

The added function is not a solution of \(H_{SR}\), so the surface-term argument does not make it orthogonal to the scalar core. This has a price. Valence scalar functions obey four core conditions; with one added function of partly core character only three remain. By the minimax argument above, the lowest root in the complete limit then lies at or below the 5p1/2 level. A spurious root must therefore come down through 6p1/2 once the scalar basis is large enough. None lies below 6p1/2 in these four bases. With \(u(E_0)\), the p1/2 function and all non-core scalar states that vanish at \(R\) up to a cutoff, the root next above 6p1/2 lies at \(-1.0\) eV for a cutoff of 100 eV and at \(-9.3\) eV for 1000 eV, where the inner charge ratio has dropped to 0.88; at 3000 eV the extra root is at \(-69\) eV, below 6p1/2. It crosses the valence range on the way down. In the p3/2 channel the function helps because \(\delta_{3/2}=-\tfrac12\delta_{1/2}\) in first order: the error falls from 0.113 to 0.016 eV in the first row, but in the last it merely changes from \(+0.012\) to \(-0.010\) eV.

**What to do**

For a 6p shell treated in the valence with spin-orbit coupling, raising the cutoff or adding scalar local orbitals is not a convergence procedure, and agreement with a Dirac level at one setting proves nothing. Add a \(\kappa=+1\) radial function at the 6p1/2 energy, estimated as \(E_0-2W_{66}\), and make sure it enters the space in which \(xW\) is diagonalized instead of being lost to the cutoff. Update its energy when a quantity depends on the amplitude near the nucleus. Then, with this function kept whole, vary the cutoff on the scalar states and the scalar local orbitals: the level should stay fixed. Watch the \(j=\tfrac12\) roots above it as well. If one keeps falling as the scalar basis grows, it is the spurious root described above; it enters the valence range while the 6p1/2 level is still almost unchanged, and it must not be occupied; go back to fewer high-energy scalar functions, where it is absent, without cutting off the p1/2 function itself. The size \(s=4W_{66}^2\,dn/d\varepsilon\), available from a scalar atomic calculation, estimates in second order what each e-fold of cutoff moves when the function is absent; for radium the actual drift over the first three decades was up to three times larger without core states and smaller with them.
